## Van Vleck's fourth moment and the defect of the Lowe–Norberg product

### Premises and Hamiltonian

The moments of a magnetic resonance line are the Taylor coefficients of its free induction decay, and they follow from traces of commutators without diagonalising the Hamiltonian. We derive the second and fourth moments of a dipolar line and compare them with those of a product of cosines, the lowest-order Lowe–Norberg decay. The premises are these.

1. There are $N$ spins $I=1/2$ with the same gyromagnetic ratio $\gamma$, at fixed positions in a uniform static field along $z$. They interact through their magnetic dipole fields and have no other coupling.
2. The high-field limit is taken: of the dipolar interaction we keep the secular part, which commutes with the Zeeman energy. We work in the frame rotating at the Larmor frequency, where the Zeeman term is absent.
3. The equilibrium density matrix is taken to first order in the Zeeman energy over $k_BT$, and an ideal $\pi/2$ pulse turns the polarisation onto the $x$ axis at $t=0$.

We use SI units, dimensionless spin operators $\mathbf I_j$, and Hamiltonians divided by $\hbar$, so that energies are angular frequencies.

Let spins $j$ and $k$ be a distance $r_{jk}$ apart along a unit vector $\mathbf n$ that makes the angle $\theta_{jk}$ with the field. Their dipolar interaction is

$$
\frac{\mu_0}{4\pi}\frac{\gamma^2\hbar}{r_{jk}^3}\left[\mathbf I_j\cdot\mathbf I_k-3(\mathbf I_j\cdot\mathbf n)(\mathbf I_k\cdot\mathbf n)\right].
$$

The secular part is the average over common rotations of the spins about $z$, which equals the average over the azimuth of $\mathbf n$. This average replaces $(\mathbf I_j\cdot\mathbf n)(\mathbf I_k\cdot\mathbf n)$ by

$$
\cos^2\theta_{jk}\,I_{jz}I_{kz}+\tfrac12\sin^2\theta_{jk}\,(\mathbf I_j\cdot\mathbf I_k-I_{jz}I_{kz}),
$$

and the square bracket becomes $\tfrac12(1-3\cos^2\theta_{jk})(3I_{jz}I_{kz}-\mathbf I_j\cdot\mathbf I_k)$. Summing over pairs gives

$$
H=\sum_{j<k}b_{jk}\left(I_{jz}I_{kz}-\tfrac13\,\mathbf I_j\cdot\mathbf I_k\right),\qquad
b_{jk}=\frac32\,\frac{\mu_0}{4\pi}\,\gamma^2\hbar\,\frac{1-3\cos^2\theta_{jk}}{r_{jk}^3}. \tag{1}
$$

We set $b_{jj}=0$. The algebra below holds for any real, symmetric, time-independent set of couplings $b_{jk}$.

Write $X_j,Y_j,Z_j$ for the Pauli matrices of spin $j$, the components of $\boldsymbol\sigma_j=2\mathbf I_j$. Each squares to one, and $[X_j,Y_j]=2iZ_j$ with its cyclic permutations. The Hamiltonian splits into an Ising part $U$ and an isotropic part $V$:

$$
H=U+V,\qquad U=\frac14\sum_{j<k}b_{jk}Z_jZ_k,\qquad V=-\frac1{12}\sum_{j<k}b_{jk}\,\boldsymbol\sigma_j\cdot\boldsymbol\sigma_k. \tag{2}
$$

A scalar product $\boldsymbol\sigma_j\cdot\boldsymbol\sigma_k$ is invariant under a common rotation of the two spins, so it commutes with every component of $\boldsymbol\sigma_j+\boldsymbol\sigma_k$. The transverse polarisation operator $X=\sum_jX_j$ therefore obeys $[V,X]=0$.

### Moments as norms of commutators

For operators on the $2^N$ spin states define the scalar product and norm

$$
\langle A,B\rangle=2^{-N}\,\mathrm{Tr}(A^\dagger B),\qquad \|A\|^2=\langle A,A\rangle .
$$

A *Pauli string* is a product that contains, for each spin, either the unit matrix or one Pauli matrix. The square of a string is the unit operator. The product of two different strings is traceless, because it has a traceless factor on at least one spin. The strings are thus orthonormal, and the squared norm of a sum of distinct strings is the sum of the squared moduli of their coefficients. In particular $\|X\|^2=N$.

By premise 3 the density matrix after the pulse is $2^{-N}(1+\epsilon X)$, with a constant $\epsilon$. The expectation value of $X$ at time $t$, divided by its initial value, is the free induction decay

$$
G(t)=\frac1N\left\langle X,\;e^{iHt}Xe^{-iHt}\right\rangle . \tag{3}
$$

In an eigenbasis of $H$, with eigenvalues $E_\mu$, this reads $G(t)=\int f(\omega)e^{i\omega t}\,d\omega$, where the line shape is

$$
f(\omega)=\frac1{2^NN}\sum_{\mu,\nu}|X_{\mu\nu}|^2\,\delta(\omega-E_\mu+E_\nu). \tag{4}
$$

Here $\omega$ is the offset from the Larmor frequency. The function $f$ is non-negative and has unit area. Exchanging $\mu$ and $\nu$ shows that it is even. Of the moments $M_n=\int\omega^nf(\omega)\,d\omega$ the odd ones therefore vanish, and

$$
G(t)=1-M_2\frac{t^2}{2!}+M_4\frac{t^4}{4!}-\dots \tag{5}
$$

Taking a commutator with $H$ multiplies the matrix element $X_{\mu\nu}$ by $E_\mu-E_\nu$. With $C_1=[H,X]$ and $C_2=[H,C_1]$, equation (4) then gives

$$
M_2=\frac{\|C_1\|^2}{N},\qquad M_4=\frac{\|C_2\|^2}{N}. \tag{6}
$$

It remains to expand $C_1$ and $C_2$ in Pauli strings. For this we introduce the site sums

$$
s_j=\sum_kb_{jk}^2,\qquad q_j=\sum_kb_{jk}^4,
$$

and denote an average over sites by a bar, as in $\overline{s^2}=N^{-1}\sum_js_j^2$. Separating the diagonal terms in the square of $s_j$ gives an identity that will be used in several steps:

$$
\sum_{k<l}b_{jk}^2b_{jl}^2=\tfrac12\left(s_j^2-q_j\right). \tag{7}
$$

### The second moment

The terms of $U$ that contain spin $j$ add up to $\tfrac12Z_j\Omega_j$, where

$$
\Omega_j=\frac12\sum_kb_{jk}Z_k
$$

is the operator of the local field at $j$, in frequency units. It does not act on spin $j$, and it commutes with $U$. Hence

$$
[U,X_j]=i\,\Omega_jY_j,\qquad [U,Y_j]=-i\,\Omega_jX_j. \tag{8}
$$

Since $V$ commutes with $X$, the first commutator comes from $U$:

$$
C_1=i\sum_j\Omega_jY_j=\frac i2\sum_{j<k}b_{jk}\,(Y_jZ_k+Z_jY_k). \tag{9}
$$

Each pair contributes two distinct strings, each with a coefficient of modulus $|b_{jk}|/2$. By (6),

$$
M_2=\frac1{2N}\sum_{j<k}b_{jk}^2=\frac{\overline s}{4}. \tag{10}
$$

### The second commutator

We compute the two parts of $C_2=[U,C_1]+[V,C_1]$ separately.

**The Ising part.** Applying (8) to the first form of (9) gives $[U,C_1]=\sum_j\Omega_j^2X_j$. In $\Omega_j^2$ the diagonal terms reduce to numbers, because $Z_k^2=1$, and each off-diagonal term occurs twice. Therefore

$$
[U,C_1]=\frac14\sum_js_jX_j+\frac12\sum_j\sum_{k<l}b_{jk}b_{jl}\,X_jZ_kZ_l. \tag{11}
$$

The second sum involves three distinct spins. We call an unordered set $\tau=\{j,k,l\}$ of three distinct spins a *triangle*, and assign to each of its vertices the product of the two couplings that meet there:

$$
p_j=b_{jk}b_{jl},\qquad p_k=b_{jk}b_{kl},\qquad p_l=b_{jl}b_{kl}.
$$

The deviation of a vertex product from the mean of the three is

$$
\delta_j=p_j-\tfrac13(p_j+p_k+p_l),\qquad \delta_j+\delta_k+\delta_l=0. \tag{12}
$$

Both $p_j$ and $\delta_j$ depend on the triangle, whose label we suppress. Inside a sum over $j\in\tau$, the letters $k$ and $l$ denote the other two vertices.

**The isotropic part.** Both $V$ and the second form of (9) are sums over pairs, so three cases arise. If the two pairs have no spin in common, the terms commute. If the pairs are the same, the terms commute as well: $\boldsymbol\sigma_j\cdot\boldsymbol\sigma_k=2P_{jk}-1$, where $P_{jk}$ exchanges the two spins, and $Y_jZ_k+Z_jY_k$ is symmetric under this exchange. In the remaining case the pairs share one spin and together span a triangle.

Take the term of $V$ that belongs to the pair $j,k$, and a third spin $l$. The terms of $C_1$ that link $l$ to this pair are

$$
\frac i2\left[(b_{jl}Y_j+b_{kl}Y_k)Z_l+(b_{jl}Z_j+b_{kl}Z_k)Y_l\right].
$$

The Pauli commutation rules give

$$
[\boldsymbol\sigma_j\cdot\boldsymbol\sigma_k,\,Y_j]=2i\,(Z_jX_k-X_jZ_k),\qquad
[\boldsymbol\sigma_j\cdot\boldsymbol\sigma_k,\,Z_j]=2i\,(X_jY_k-Y_jX_k).
$$

The commutators with $Y_k$ and $Z_k$ are the negatives of these, because the scalar product commutes with $Y_j+Y_k$ and $Z_j+Z_k$. The couplings to $l$ consequently enter through the difference $b_{jl}-b_{kl}$. The numerical factors multiply to $(-\tfrac1{12})(\tfrac i2)(2i)=\tfrac1{12}$, and the contribution to $[V,C_1]$ is

$$
\frac1{12}\,b_{jk}(b_{jl}-b_{kl})\left[X_j(Y_kY_l-Z_kZ_l)-X_k(Y_jY_l-Z_jZ_l)\right]. \tag{13}
$$

The product of couplings in front is a difference of vertex products,

$$
b_{jk}(b_{jl}-b_{kl})=p_j-p_k. \tag{14}
$$

Within one triangle the operator $X_j(Y_kY_l-Z_kZ_l)$ arises from two terms of $V$. The pair $j,k$ supplies it with the coefficient $(p_j-p_k)/12$, and the pair $j,l$ with $(p_j-p_l)/12$. By (12) these add up to $\delta_j/4$, so that

$$
[V,C_1]=\frac14\sum_\tau\sum_{j\in\tau}\delta_j\,X_j(Y_kY_l-Z_kZ_l). \tag{15}
$$

Adding (11) and (15) gives the whole second commutator:

$$
4C_2=\sum_js_jX_j+\sum_\tau\sum_{j\in\tau}\left[(2p_j-\delta_j)\,X_jZ_kZ_l+\delta_j\,X_jY_kY_l\right]. \tag{16}
$$

### The fourth moment

All strings in (16) are distinct. A three-spin string identifies its triangle by the spins on which it acts, and its vertex $j$ by the position of the factor $X_j$. Orthonormality and (6) therefore give

$$
16NM_4=\sum_js_j^2+\sum_\tau\sum_{j\in\tau}\left(4p_j^2-4p_j\delta_j+2\delta_j^2\right). \tag{17}
$$

Consider first the terms $4p_j^2$. Summing over triangles and their vertices is the same as summing over sites $j$ and over pairs $k<l$ of other sites. By (7) these terms add up to $2\sum_j(s_j^2-q_j)$. Together with the first sum in (17) they give $\sum_j(3s_j^2-2q_j)$.

In the cross term, $p_j$ differs from $\delta_j$ by a quantity common to the three vertices, and the three $\delta_j$ sum to zero. Hence $\sum_{j\in\tau}p_j\delta_j=\sum_{j\in\tau}\delta_j^2$. The interference of the Ising and isotropic parts thus contributes $-4\sum\delta_j^2$, and the square of the isotropic part contributes $+2\sum\delta_j^2$. The net contribution to $16M_4$ is $-D$, where

$$
D=\frac2N\sum_\tau\sum_{j\in\tau}\delta_j^2. \tag{18}
$$

To express $D$ through the couplings, we use the identity for the squared deviations of three numbers from their mean:

$$
\delta_j^2+\delta_k^2+\delta_l^2=\tfrac13\left[(p_j-p_k)^2+(p_j-p_l)^2+(p_k-p_l)^2\right].
$$

By (14) each square on the right has the form $b_{jk}^2(b_{jl}-b_{kl})^2$. A sum over the six orderings of the vertices counts each square twice, which absorbs the factor 2 in (18):

$$
D=\frac1{3N}{\sum_{j,k,l}}'\,b_{jk}^2\,(b_{jl}-b_{kl})^2. \tag{19}
$$

The prime denotes a sum over all ordered triples of distinct spins. Collecting the terms, we obtain **Van Vleck's fourth moment** for spins 1/2:

$$
\boxed{\,16M_4=\frac1N\sum_j\left[3\Big(\sum_kb_{jk}^2\Big)^2-2\sum_kb_{jk}^4\right]-\frac1{3N}{\sum_{j,k,l}}'\,b_{jk}^2\,(b_{jl}-b_{kl})^2\,} \tag{20}
$$

In short, $16M_4=3\overline{s^2}-2\overline q-D$. The result holds under premises 1 to 3 for any $N$ and any arrangement of the spins. If the sites are equivalent, in the sense that $s_j$ and $q_j$ do not depend on $j$, the site average can be dropped and the first two terms become $3(\sum_kb_{jk}^2)^2-2\sum_kb_{jk}^4$. For inequivalent sites each $s_j$ must be squared before the average is taken.

### The Lowe–Norberg product

Comparing powers of $t$ on the two sides shows that the propagator can be written

$$
e^{iHt}=e^{iUt}e^{iVt}\left(1+\tfrac12t^2[U,V]+O(t^3)\right).
$$

The lowest-order Lowe–Norberg decay $G_0(t)$ is defined by replacing the bracket by one in (3). The factor $e^{iVt}$ then acts directly on $X$, with which it commutes, and drops out. What remains is evolution under the Ising part:

$$
G_0(t)=\frac1N\left\langle X,\;e^{iUt}Xe^{-iUt}\right\rangle .
$$

Because $\Omega_j$ is constant under $U$, equations (8) integrate to a precession in the local field:

$$
e^{iUt}X_je^{-iUt}=X_j\cos\Omega_jt-Y_j\sin\Omega_jt .
$$

In the scalar product with $X$, the trace over spin $j$ removes the sine term and selects $X_j$ from the sum $X$. This leaves $2^{-N}\mathrm{Tr}\cos\Omega_jt$, the real part of the mean of $\exp(\tfrac i2t\sum_kb_{jk}Z_k)$ over independent signs $Z_k=\pm1$. The mean factorises into one cosine for each spin $k$:

$$
G_0(t)=\frac1N\sum_j\prod_{k\ne j}\cos\frac{b_{jk}t}{2}. \tag{21}
$$

If every site has the same set of couplings, this is a single product.

To find the moments of $G_0$, expand each cosine. The coefficient of $t^2$ in the product for site $j$ is $-s_j/8$. A term in $t^4$ comes either from the quartic term of one factor or from the quadratic terms of two factors. With (7), its coefficient is

$$
\frac1{16}\left[\frac{q_j}{4!}+\frac14\sum_{k<l}b_{jk}^2b_{jl}^2\right]=\frac{3s_j^2-2q_j}{16\cdot4!}.
$$

Averaging over sites and comparing with (5) gives

$$
M_2^{(0)}=\frac{\overline s}{4},\qquad 16M_4^{(0)}=3\overline{s^2}-2\overline q. \tag{22}
$$

The product thus has the same second moment as the full dynamics, equation (10). Its fourth moment contains the first two terms of (20) and lacks the last:

$$
\boxed{\,M_4^{(0)}-M_4=\frac D{16},\qquad G(t)-G_0(t)=-\frac D{16}\,\frac{t^4}{4!}+O(t^6)\,} \tag{23}
$$

We call $D$ the defect of the product.

### Sign, size and vanishing of the defect

By (18), $D$ is a sum of squares, so $M_4\le M_4^{(0)}$. When $D>0$, the product lies above the true decay at sufficiently short nonzero times.

An upper bound follows from $\sum_{j\in\tau}\delta_j^2\le\sum_{j\in\tau}p_j^2$, which holds because subtracting the mean cannot increase a sum of squares. With (7) and (18) this gives $D\le\overline{s^2}-\overline q$. Since $\overline q\ge0$, equation (22) implies $16M_4^{(0)}\ge3(\overline{s^2}-\overline q)\ge3D$. Therefore

$$
\tfrac23M_4^{(0)}\le M_4\le M_4^{(0)}. \tag{24}
$$

The defect vanishes if and only if the three vertex products are equal in every triangle. If their common value is nonzero, the three couplings are equal. If it is zero, at most one coupling of the triangle is nonzero. Thus $D=0$ requires that whenever a spin is coupled to two others, those two are coupled to each other and all three couplings agree. Applying this along chains of nonzero couplings shows that the system falls into mutually uncoupled clusters, within each of which all pairs have one common coupling $b$.

For such a cluster of $n$ spins, with total spin $\mathbf J=\sum_j\mathbf I_j$, equation (2) becomes

$$
U=\frac b2\left(J_z^2-\frac n4\right),\qquad V=-\frac b6\left(\mathbf J^2-\frac{3n}4\right),\qquad H=\frac b6\left(3J_z^2-\mathbf J^2\right). \tag{25}
$$

These operators commute, so $e^{iHt}=e^{iUt}e^{iVt}$ and $G=G_0$. Conversely, $G=G_0$ forces $D=0$ by (23). Hence the product equals the free induction decay at all times if and only if it has the correct fourth moment.

### Illustration: the rotating methyl triangle

Model a methyl group as three spins 1/2 at the corners of an isolated equilateral triangle of side $r$, whose normal makes the angle $\beta$ with the field. Let $\varphi$ be the angle between a side and the projection of the field on the plane of the triangle. For that side $\cos\theta=\sin\beta\cos\varphi$, and (1) gives the coupling

$$
b_0\left(1-3\sin^2\beta\cos^2\varphi\right),\qquad b_0=\frac32\,\frac{\mu_0}{4\pi}\,\frac{\gamma^2\hbar}{r^3}.
$$

We represent fast rotation about the normal by one further premise: each coupling in $H$ is replaced by its mean over $\varphi$. The mean of $\cos^2\varphi$ is $1/2$, so all three pairs acquire the same time-independent coupling

$$
b=\tfrac12b_0\left(3\cos^2\beta-1\right).
$$

Then $s_j=2b^2$, $q_j=2b^4$ and $D=0$. For $b\ne0$, equations (10) and (20) give

$$
M_2=\frac{b^2}2,\qquad M_4=\frac{12b^4-4b^4}{16}=\frac{b^4}2,\qquad \frac{M_4}{M_2^2}=2. \tag{26}
$$

The spectrum provides an independent check. Three spins 1/2 combine into one quartet, $J=3/2$, and two doublets, $J=1/2$. By (25) the quartet states with $J_z$ eigenvalue $m=\pm3/2$ have energy $b/2$, those with $m=\pm1/2$ have energy $-b/2$, and the doublets have energy zero. The operator $X=J_++J_-$ connects $m$ with $m+1$ inside a multiplet, with the strength $J(J+1)-m(m+1)$.

The quartet therefore gives lines at $-b$, $0$ and $b$ with strengths 3, 4 and 3, and each doublet adds strength 1 at zero frequency. After division by the total strength 12, the three lines have the weights $1/4$, $1/2$ and $1/4$. Their second and fourth moments are $b^2/2$ and $b^4/2$, as in (26). Their Fourier transform is

$$
G(t)=\tfrac12+\tfrac12\cos bt=\cos^2\frac{bt}2,
$$

which is the product (21), as $D=0$ requires.

For numbers, take the assumed model parameters $r=$ 0.18 nm and $\gamma=$ 2.7 × 10⁸ rad s⁻¹ T⁻¹, and put the field in the plane of the triangle, $\beta=\pi/2$. Then $b_0/2\pi=$ 31.5 kHz and $b=-b_0/2$. The outer lines of the rotating triangle lie 15.7 kHz on either side of the central line.

To test the last term of (20), we also stop the same triangle with the side joining spins 1 and 2 along the field. Its couplings are then $b_{12}=-2b_0$ and $b_{13}=b_{23}=b_0/4$, so that $D>0$. The table lists the moments of the model in both states, including $M_4$ evaluated directly from (6) with $8\times8$ matrices.

| Quantity | Rotating | Stopped |
|---|---|---|
| $\sqrt{M_2}/2\pi$ in kHz | 11.1 | 26.1 |
| $M_2/b_0^2$, from (10) | 0.1250 | 0.6875 |
| $M_4^{(0)}/b_0^4$, from (22) | 0.03125 | 0.72998 |
| $D/(16b_0^4)$, from (19) | 0 | 0.00879 |
| $M_4/b_0^4$, from (20) | 0.03125 | 0.72119 |
| $M_4/b_0^4$, from the matrices | 0.03125 | 0.72119 |
| $M_4/M_2^2$ | 2.000 | 1.526 |

The sites of the stopped triangle are inequivalent, so the order of squaring and averaging in (20) matters. Using $(\overline s)^2$ in place of $\overline{s^2}$ would give $M_4/b_0^4=$ 0.0752. This is below $M_2^2/b_0^4=$ 0.473 and would violate the inequality $M_4\ge M_2^2$, which the Cauchy–Schwarz inequality imposes on a non-negative line shape of unit area.

With the site average taken as in (20), the formula agrees with the matrix calculation in both columns. For the stopped triangle the product overestimates the fourth moment by 1.22 %. For the rotating triangle the three couplings are equal, the defect vanishes, and both the product and the full dynamics give $M_4/M_2^2=2$.